# Shockley's Electron Temperature and the Square-Root Law of Hot-Electron Drift: test program

```python
# Result under test: Shockley's electron temperature for acoustic phonons,
#   Te/T = (1 + sqrt(1 + (3 pi/8) s^2))/2,  s = mu0 E/c,  v_d = mu0 E sqrt(T/Te),
# and its hot limit v_d = (32/(3 pi))^(1/4) sqrt(mu0 c E).
# T lattice temperature, Te electron temperature, c sound speed, mu0 low-field
# mobility, E field. Scaled units in the tests: m = kT = e = 1 and mean free
# path l = 1; p is electron momentum, q phonon momentum, x = Te/T, F force.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi


def shockley(s):
    return 0.5 * (1 + np.sqrt(1 + 3 * pi / 8 * s**2))


def unit_nodes(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return (t + 1) / 2, w / 2


def golden_rule(p, c):
    """Rate, mean energy loss, mean square energy exchange and momentum
    relaxation rate at momentum p: Bose phonons, exact energy conservation."""
    p = np.atleast_1d(np.asarray(p, float))[:, None]
    t, w = unit_nodes(40)
    top = 2 * np.maximum(p - c, 1e-9)              # emission
    q = top * t
    rate = c / 4 * q**2 / p * (1 / np.expm1(c * q) + 1) * top * w
    total = rate.sum(1)
    loss = (rate * c * q).sum(1)
    square = (rate * (c * q)**2).sum(1)
    relax = (rate * q * (q / 2 + c) / p**2).sum(1)
    low = 2 * np.maximum(c - p, 0)                 # absorption
    width = 2 * (p + c) - low
    q = low + width * t
    rate = c / 4 * q**2 / p / np.expm1(c * q) * width * w
    total = total + rate.sum(1)
    loss = loss - (rate * c * q).sum(1)
    square = square + (rate * (c * q)**2).sum(1)
    relax = relax + (rate * q * (q / 2 - c) / p**2).sum(1)
    return total, loss, square, relax


def maxwell_averages(x, c):
    """Energy loss per electron, mobility, displaced-Maxwellian mobility."""
    t, w = unit_nodes(120)
    span = 9 * np.sqrt(x)
    p = np.concatenate([c * t, c + span * t])
    weight = np.concatenate([c * w, span * w]) * p**2 * np.exp(-p**2 / (2 * x))
    weight /= weight.sum()
    _, loss, _, relax = golden_rule(p, c)
    mobility = (weight * p**2 / relax).sum() / (3 * x)
    displaced = (weight * p**2).sum() / (weight * p**2 * relax).sum()
    return (weight * loss).sum(), mobility, displaced


# --- pointwise scattering, energy diffusion and energy drift ---
c_small = 0.01
p_test = np.array([1.0, 1.5, 3.0, 4.0])
total, loss, square, relax = golden_rule(p_test, c_small)
assert np.allclose(total, p_test, rtol=5e-3)
assert np.allclose(relax, p_test, rtol=5e-3)
assert np.allclose(square / 2, c_small**2 * p_test**3, rtol=5e-3)
assert np.allclose(loss, 2 * c_small**2 * p_test * (p_test**2 / 2 - 2), rtol=1e-2)

# --- averages, and the balance solved without the closed formula ---
mu_unit = 4 / (3 * np.sqrt(2 * pi))
_, mob1, disp1 = maxwell_averages(1.0, c_small)
assert abs(mob1 / mu_unit - 1) < 5e-3
assert abs(maxwell_averages(1.0, 0.2)[0]) < 1e-5 * 0.2**2   # no loss at Te = T
worst = 0.0
for x in (1.2, 2.0, 4.0, 6.0):
    loss, mob, disp = maxwell_averages(x, c_small)
    assert abs(loss / (4 * c_small**2 * (x - 1) * np.sqrt(8 * x / pi)) - 1) < 1e-2
    assert abs(mob / mob1 * np.sqrt(x) - 1) < 5e-3
    s = np.sqrt(loss / mob) * mob1 / c_small
    worst = max(worst, abs(shockley(s) / x - 1))
    s_disp = np.sqrt(loss / disp) * disp1 / c_small
    coefficient_disp = x * (x - 1) / s_disp**2
    assert abs(coefficient_disp * 3 - 1) < 1e-2
assert worst < 5e-3

# --- limits and local exponent of the closed formula ---
s_hot = 1e5
hot_prefactor = np.sqrt(s_hot / shockley(s_hot))
assert abs(hot_prefactor / (32 / (3 * pi))**0.25 - 1) < 1e-4
assert abs((shockley(0.01) - 1) / 1e-4 / (3 * pi / 32) - 1) < 1e-3


def log_drift(log_s):
    return log_s - 0.5 * np.log(shockley(np.exp(log_s)))


def exponent(s):
    h = 1e-4
    return (log_drift(np.log(s) + h) - log_drift(np.log(s) - h)) / (2 * h)


for s in (0.3, 2.0, 9.0):
    x = shockley(s)
    assert abs(exponent(s) - x / (2 * x - 1)) < 1e-6


# --- Davydov distribution (no electron-electron collisions) ---
def davydov(s):
    """Mean energy / kT, and drift velocity relative to Shockley's."""
    a = 3 * pi / 16 * s**2
    t, w = unit_nodes(400)
    top = np.sqrt(40 + 9 * np.sqrt(a))
    u = top * t
    e = u**2
    f = np.exp(a * np.log1p(e / a) - e) * w * u
    norm = (f * u).sum()
    energy = (f * u * e).sum() / norm
    drift_over_force = np.sqrt(2) / 3 * f.sum() / norm
    return energy, drift_over_force / (mu_unit / np.sqrt(shockley(s)))


def monte_carlo(s, c, electrons=8000, steps=4000, burn=1000):
    """Free flights in the field and inelastic phonon collisions."""
    rng = np.random.default_rng(7)
    force = s * c / mu_unit
    gamma = 9.0
    start = rng.normal(size=(3, electrons)) * np.sqrt(shockley(s))
    pz = start[0]
    pt2 = start[1]**2 + start[2]**2
    energy = drift = 0.0
    for step in range(steps):
        pz = pz + force / gamma * rng.standard_exponential(electrons)
        p2 = pz**2 + pt2
        p = np.sqrt(p2)
        if step >= burn:
            energy += p2.mean() / 2
            drift += pz.mean()
        q_top = 2 * (p + c)
        q = q_top * np.sqrt(1 - rng.random(electrons))
        emit = rng.random(electrons) < 0.5
        sign = np.where(emit, -1.0, 1.0)
        chance = q_top**2 / (4 * p * gamma) * c * q * (1 / np.expm1(c * q) + emit)
        cosine = (-q / 2 + sign * c) / p
        hit = (rng.random(electrons) < chance) & (np.abs(cosine) <= 1)
        sine = np.sqrt(np.maximum(1 - cosine**2, 0))
        azimuth = np.cos(2 * pi * rng.random(electrons))
        new_z = pz + q * (cosine * pz + sine * np.sqrt(pt2) * azimuth) / p
        new_t2 = np.maximum(p2 + 2 * sign * c * q - new_z**2, 0)
        pz = np.where(hit, new_z, pz)
        pt2 = np.where(hit, new_t2, pt2)
    count = steps - burn
    return energy / count, drift / count / (s * c / np.sqrt(shockley(s)))


s_mc, c_mc = 6.0, 0.06
mc_energy, mc_drift = monte_carlo(s_mc, c_mc)
dav_energy, dav_drift = davydov(s_mc)
# 4 percent covers sampling noise plus terms of order m c^2/kT and (v_d/v)^2
assert abs(mc_energy / dav_energy - 1) < 0.04
assert abs(mc_drift / dav_drift - 1) < 0.04
hot_energy, hot_drift = davydov(1000.0)
assert abs(davydov(4000.0)[1] / hot_drift - 1) < 2e-3   # same sqrt(E) law

# --- worked example: high-purity n-type silicon at 40 K, rough values ---
k, e, hbar, m0 = const.k, const.e, const.hbar, const.m_e
T, mu0, sound, density = 40.0, 5.0, 9.0e3, 2330.0        # K, m2/Vs, m/s, kg/m3
m_long, m_trans = 0.92, 0.19
m_cond = 3 / (1 / m_long + 2 / m_trans)
mass = m_cond * m0
path = 3 * mu0 * np.sqrt(2 * pi * mass * k * T) / (4 * e)
deformation = np.sqrt(pi * density * sound**2 * hbar**4 / (mass**2 * k * T * path))
c_si = sound / np.sqrt(k * T / mass)


def acoustic_power(T_lat, x):
    free_path = path * T / T_lat
    return (4 * mass * sound**2 * (x - 1)
            * np.sqrt(8 * k * T_lat * x / (pi * mass)) / free_path)


phonons = ((0.060, 1e9), (0.020, 1e8))                   # eV, eV/cm, rough
m_dos = (m_long * m_trans**2)**(1 / 3) * m0


def intervalley_power(T_lat, x):
    """Net loss to intervalley phonons, averaged over the Maxwellian."""
    power = 0.0
    kTe = k * T_lat * x
    for energy_ev, coupling in phonons:
        w_ph = energy_ev * e
        occ = 1 / np.expm1(w_ph / (k * T_lat))
        y = w_ph / kTe
        up = quad(lambda z: np.sqrt(z * (z + y)) * np.exp(-z), 0, 50)[0]
        emission = (occ + 1) * np.exp(-y) * up           # z = final energy/kTe
        absorption = occ * up                           # z = initial energy/kTe
        scale = ((coupling * 100 * e)**2 * m_dos**1.5
                 / (np.sqrt(2) * pi * density * w_ph * hbar**2))
        power += (w_ph * scale * np.sqrt(kTe) * 2 / np.sqrt(pi)
                  * (emission - absorption))
    return power


E = 4000.0                                               # V/m
s = mu0 * E / sound
x = shockley(s)
drift = mu0 * E / np.sqrt(x)
joule = e * E * drift
assert abs(joule / acoustic_power(T, x) - 1) < 1e-9      # SI bookkeeping
drift_energy = mass * drift**2 / (k * T * x)
assert abs(drift_energy / (32 / (3 * pi) * c_si**2 * (x - 1) / x) - 1) < 1e-9

mob_si = maxwell_averages(1.0, c_si)[1]
force = s * c_si / mob_si


def imbalance(y):
    loss_y, mob_y, _ = maxwell_averages(y, c_si)
    return loss_y - force**2 * mob_y


x_inelastic = brentq(imbalance, 1.0001, 30)

# mean square phonon momentum on an ellipsoidal shell, in units of 4 m0 energy
t, w = unit_nodes(12)
a1, a2 = (2 * t - 1)[:, None, None], (2 * t - 1)[None, :, None]
phi = (2 * pi * np.arange(12) / 12)[None, None, :]
r1, r2 = np.sqrt(1 - a1**2), np.sqrt(1 - a2**2)
q2 = 2 * (m_long * (a1 - a2)**2
          + m_trans * (r1**2 + r2**2 - 2 * r1 * r2 * np.cos(phi)))
m_arith = (q2.mean(axis=2) * w[:, None] * w[None, :]).sum() / 4
assert abs(m_arith / ((m_long + 2 * m_trans) / 3) - 1) < 1e-10
x_aniso = shockley(s * np.sqrt(m_cond / m_arith))

# ionized impurities: Rutherford momentum transfer at energy 2 k Te
n = 1e19                                                 # m^-3
eps = 11.7 * const.epsilon_0
energy = 2 * k * T * x
speed = np.sqrt(2 * energy / mass)
theta_min = 2 * np.arctan(e**2 / (8 * pi * eps * energy * 0.5 * n**(-1 / 3)))
cross = quad(lambda g: np.exp(g) * 2 * pi * np.sin(np.exp(g))
             * (1 - np.cos(np.exp(g))) / np.sin(np.exp(g) / 2)**4,
             np.log(theta_min), np.log(pi))[0] * (e**2 / (16 * pi * eps * energy))**2
coulomb_rate = n * speed * cross
momentum_rate = speed / path
energy_rate = joule / (1.5 * k * T * (x - 1))
n_band = 12 * (mass_dos_kT := m_dos * k * T / (2 * pi * hbar**2))**1.5

print("TESTS (scaled units)")
print(f"largest relative error of Te, golden rule vs formula: {worst:.1e}")
print(f"coefficient 3 pi/32: {3*pi/32:.4f}; displaced Maxwellian: {coefficient_disp:.4f}")
print(f"hot-limit prefactor of sqrt(mu0 c E): {hot_prefactor:.4f}")
print(f"Monte Carlo at s = {s_mc:.0f}, m c^2/kT = {c_mc**2:.4f}:")
print(f"  mean energy/kT: Monte Carlo {mc_energy:.2f}, Davydov {dav_energy:.2f},"
      f" Shockley {1.5*shockley(s_mc):.2f}")
print(f"  drift/Shockley drift: Monte Carlo {mc_drift:.3f}, Davydov {dav_drift:.3f}")
print(f"hot-limit Davydov/Shockley drift: {hot_drift:.3f}")
print(f"hot-limit Davydov/Shockley mean energy: {hot_energy/(1.5*shockley(1000.0)):.3f}")
print("SILICON EXAMPLE, inputs")
print(f"T = {T:.0f} K, mu0 = {mu0*1e4:.0f} cm2/Vs, c = {sound/1e3:.1f} km/s,"
      f" density = {density/1e3:.2f} g/cm3")
print(f"valley masses {m_long}, {m_trans}; conductivity mass {m_cond:.3f} m0")
print(f"mean free path: {path*1e9:.0f} nm; implied Xi: {deformation/e:.1f} eV")
print(f"m c^2/kT: {c_si**2:.4f}; field c/mu0: {sound/mu0/100:.1f} V/cm")
print("E (V/cm)   s      Te (K)  v_d (1e6 cm/s)  exponent  intervalley/acoustic loss")
for field in (5, 10, 20, 40, 80, 160):
    sf = mu0 * field * 100 / sound
    xf = shockley(sf)
    vf = mu0 * field * 100 / np.sqrt(xf)
    ratio = intervalley_power(T, xf) / acoustic_power(T, xf)
    print(f"{field:6d}  {sf:6.3f}  {T*xf:7.1f}  {vf*100/1e6:10.3f}"
          f"  {exponent(sf):12.3f}  {ratio:12.2e}")
print(f"DETAIL at E = {E/100:.0f} V/cm")
print(f"Te/T = {x:.3f}, Te = {T*x:.1f} K, k Te = {k*T*x/e*1e3:.2f} meV")
print(f"mobility: {drift/E*1e4:.0f} cm2/Vs; drift velocity: {drift*100:.3e} cm/s")
print(f"hot-limit drift velocity: {hot_prefactor*np.sqrt(mu0*sound*E)*100:.3e} cm/s")
print(f"power per electron: {joule/e:.2e} eV/s")
print(f"m v_d^2/(k Te): {drift_energy:.3f}")
print("NEGLECTED EFFECTS at this field")
print(f"largest phonon energy at 2 k Te, over kT: {2*sound*mass*speed/(k*T):.2f}")
print(f"Te with Bose phonons and exact kinematics: {T*x_inelastic:.1f} K")
print(f"arithmetic mean mass: {m_arith:.3f} m0; Te with anisotropy, valleys equally heated: {T*x_aniso:.1f} K")
print(f"Davydov/Shockley drift: {davydov(s)[1]:.3f};"
      f" mean energy: {davydov(s)[0]/(1.5*x):.3f}")
for energy_ev, coupling in phonons:
    print(f"intervalley phonon: {energy_ev*1e3:.0f} meV, coupling {coupling:.0e} eV/cm")
print(f"intervalley/acoustic loss at 300 K, Te = 330 K: "
      f"{intervalley_power(300.0, 1.1)/acoustic_power(300.0, 1.1):.1f}")
print(f"electron and ion density: {n/1e6:.0e} cm^-3; n/Nc: {n/n_band:.1e}")
print(f"ion/phonon momentum relaxation rate at twice k Te: {coulomb_rate/momentum_rate:.3f}")
print(f"fixed-ion Coulomb rate/energy relaxation rate: {coulomb_rate/energy_rate:.2f}")
print(f"field energy per mean free path: {e*E*path/e*1e3:.2f} meV")
print("verified")
```

Output:

```
TESTS (scaled units)
largest relative error of Te, golden rule vs formula: 1.6e-04
coefficient 3 pi/32: 0.2945; displaced Maxwellian: 0.3331
hot-limit prefactor of sqrt(mu0 c E): 1.3574
Monte Carlo at s = 6, m c^2/kT = 0.0036:
  mean energy/kT: Monte Carlo 5.68, Davydov 5.71, Shockley 5.69
  drift/Shockley drift: Monte Carlo 0.907, Davydov 0.910
hot-limit Davydov/Shockley drift: 0.906
hot-limit Davydov/Shockley mean energy: 0.986
SILICON EXAMPLE, inputs
T = 40 K, mu0 = 50000 cm2/Vs, c = 9.0 km/s, density = 2.33 g/cm3
valley masses 0.92, 0.19; conductivity mass 0.258 m0
mean free path: 669 nm; implied Xi: 11.8 eV
m c^2/kT: 0.0345; field c/mu0: 18.0 V/cm
E (V/cm)   s      Te (K)  v_d (1e6 cm/s)  exponent  intervalley/acoustic loss
     5   0.278     40.9       0.247         0.979      4.63e-01
    10   0.556     43.4       0.480         0.928      5.07e-01
    20   1.111     51.3       0.883         0.819      6.56e-01
    40   2.222     72.2       1.488         0.691      1.19e+00
    80   4.444    118.5       2.324         0.601      4.87e+00
   160   8.889    214.0       3.459         0.552      1.93e+01
DETAIL at E = 40 V/cm
Te/T = 1.806, Te = 72.2 K, k Te = 6.22 meV
mobility: 37211 cm2/Vs; drift velocity: 1.488e+06 cm/s
hot-limit drift velocity: 1.821e+06 cm/s
power per electron: 5.95e+07 eV/s
m v_d^2/(k Te): 0.052
NEGLECTED EFFECTS at this field
largest phonon energy at 2 k Te, over kT: 1.00
Te with Bose phonons and exact kinematics: 72.0 K
arithmetic mean mass: 0.433 m0; Te with anisotropy, valleys equally heated: 62.3 K
Davydov/Shockley drift: 0.921; mean energy: 1.020
intervalley phonon: 60 meV, coupling 1e+09 eV/cm
intervalley phonon: 20 meV, coupling 1e+08 eV/cm
intervalley/acoustic loss at 300 K, Te = 330 K: 61.4
electron and ion density: 1e+13 cm^-3; n/Nc: 7.5e-06
ion/phonon momentum relaxation rate at twice k Te: 0.008
fixed-ion Coulomb rate/energy relaxation rate: 0.11
field energy per mean free path: 2.68 meV
verified
```
